# Why Vacancy-Limited Oxygen Scavenging Has Two Activation Energies: test program

```python
"""
Result under test: oxygen crosses an oxide film through neutral vacancies.
 - Source open at fixed oxygen chemical potential: the Arrhenius slope of the
   steady flux is formation energy + migration energy.
 - Source closed, given stock of vacancies: the slope of the drain flux at
   equal remaining stock is the migration energy alone.
Model: PLANES oxygen planes a distance SPACING apart. A vacancy hops to the next
plane at rate NU*exp(-E_MIG/kT) if that site is filled. The metal side (source)
and the SiO2 side (sink) create and fill vacancies with detailed balance.
Formation energy = E_FORM0 + mu, mu counted from half an O2 molecule.
Energies in eV, lengths in nm, times in s, temperatures in K.
Chain matrices are in units of the hop rate.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm, eigh
from scipy.optimize import brentq
from scipy.special import gammaln

KB = const.k / const.e
E_FORM0, MU_METAL, MU_SIO2 = 6.3, -5.7, -4.7   # rough values, HfO2 stack
E_MIG, NU = 2.4, 1.0e13                        # rough neutral-vacancy values
EXCH_DROP = 0.3       # interface exchange barrier lies this far below E_MIG
PLANES, SPACING = 9, 0.25
O_HFO2, O_SIO2 = 55.0, 44.0                    # oxygen sites per nm^3, rough
LENGTH = (PLANES - 1) * SPACING
PER_PLANE = O_HFO2 * SPACING                   # oxygen sites per nm^2 and plane
E_SRC, E_SNK = E_FORM0 + MU_METAL, E_FORM0 + MU_SIO2
DRIVE = MU_SIO2 - MU_METAL
T0 = 1100.0


def hop_rate(T, barrier=E_MIG):
    return NU * np.exp(-barrier / (KB * T))


def fraction(T, energy):
    return 1 / (1 + np.exp(energy / (KB * T)))


def slope(func, T, step=2.0):
    """Apparent activation energy -d ln(func)/d(1/kT) by finite difference."""
    hi, lo = T + step, T - step
    return -np.log(func(hi) / func(lo)) / (1 / (KB * hi) - 1 / (KB * lo))


def end_rates(T, e_src, e_snk, speed):
    """Creation and filling rates at source and sink, per hop rate."""
    fill = np.exp(EXCH_DROP / (KB * T))
    return (speed * fill * np.exp(-e_src / (KB * T)), speed * fill,
            fill * np.exp(-e_snk / (KB * T)), fill)


def full_generator(T, e_src, e_snk, speed=1.0):
    """Master equation over all occupation states (bit set = vacancy)."""
    make1, fill1, make2, fill2 = end_rates(T, e_src, e_snk, speed)
    size = 2 ** PLANES
    gen = np.zeros((size, size))

    def add(old, new, rate):
        gen[new, old] += rate
        gen[old, old] -= rate

    last = 1 << (PLANES - 1)
    for s in range(size):
        add(s, s ^ 1, fill1 if s & 1 else make1)
        add(s, s ^ last, fill2 if s & last else make2)
        for i in range(PLANES - 1):
            if (s >> i & 1) != (s >> (i + 1) & 1):
                add(s, s ^ (3 << i), 1.0)
    return gen


BITS = np.array([[s >> i & 1 for i in range(PLANES)]
                 for s in range(2 ** PLANES)], dtype=float)


def full_steady(T, e_src, e_snk):
    """Plane occupations and flux (per nm^2 s) from the master equation."""
    gen = full_generator(T, e_src, e_snk)
    gen[0, :] = 1.0
    rhs = np.zeros(len(gen))
    rhs[0] = 1.0
    prob = np.linalg.solve(gen, rhs)
    left, right = BITS[:, 3], BITS[:, 4]
    net = prob @ (left * (1 - right)) - prob @ (right * (1 - left))
    return prob @ BITS, PER_PLANE * hop_rate(T) * net


def chain(T, planes, e_src, e_snk, speed=1.0):
    """Mean-density equations d(rho)/dt = A rho + b, per hop rate."""
    make1, fill1, make2, fill2 = end_rates(T, e_src, e_snk, speed)
    A = np.diag(np.ones(planes - 1), 1) + np.diag(np.ones(planes - 1), -1)
    A -= np.diag(A.sum(axis=0))
    A[0, 0] -= make1 + fill1
    A[-1, -1] -= make2 + fill2
    b = np.zeros(planes)
    b[0], b[-1] = make1, make2
    return A, b


def open_flux(T, e_src=E_SRC, e_snk=E_SNK, barrier=E_MIG):
    A, b = chain(T, PLANES, e_src, e_snk)
    rho = np.linalg.solve(-A, b)
    gradient = (rho[0] - rho[-1]) / (PLANES - 1)
    return PER_PLANE * hop_rate(T, barrier) * gradient


class Drain:
    """Closed source, uniform starting vacancy fraction, open sink."""

    def __init__(self, T, start, planes=PLANES):
        self.T, self.start, self.planes = T, start, planes
        A, b = chain(T, planes, E_SRC, E_SNK, speed=0.0)
        self.rest = np.linalg.solve(-A, b)
        self.lam, self.vec = eigh(A)
        self.weight = self.vec.T @ (start - self.rest)

    def rho(self, tau):
        return self.rest + self.vec @ (np.exp(self.lam * tau) * self.weight)

    def half_tau(self):
        half = 0.5 * self.planes * self.start
        return brentq(lambda u: self.rho(u).sum() - half, 0,
                      2.0 * self.planes ** 2, xtol=1e-10)

    def flux(self, tau):
        _, _, make, fill = end_rates(self.T, E_SRC, E_SNK, 0.0)
        end = self.rho(tau)[-1]
        return PER_PLANE * hop_rate(self.T) * (fill * end - make * (1 - end))


def half_flux(T, start):
    d = Drain(T, start)
    return d.flux(d.half_tau())


kT = KB * T0
x0 = fraction(T0, E_SRC)

# Equilibrium fraction: explicit count of arrangements, and the kinetics
sites = 20000
n = np.arange(sites + 1)
logw = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
        - n * E_SRC / kT)
w = np.exp(logw - logw.max())
x_count = (n * w).sum() / w.sum() / sites
assert abs(x_count / x0 - 1) < 1e-6
rho_eq, flux_eq = full_steady(T0, E_SRC, E_SRC)
assert np.allclose(rho_eq, x_count, rtol=1e-6)

# Open source: master equation against the diffusion formula
rho_full, J_full = full_steady(T0, E_SRC, E_SNK)
assert abs(flux_eq) < 1e-6 * J_full
D0 = SPACING ** 2 * hop_rate(T0)
c0 = O_HFO2 * np.exp(-E_SRC / kT)
J_formula = D0 * c0 / LENGTH * (1 - np.exp(-DRIVE / kT))
assert abs(J_full / J_formula - 1) < 0.02   # finite interface exchange rate
assert abs(open_flux(T0) / J_full - 1) < 1e-6

# Slope with open source, strong and weak drive
slope_open = slope(lambda T: full_steady(T, E_SRC, E_SNK)[1], T0)
pred_open = E_SRC + E_MIG - DRIVE / np.expm1(DRIVE / kT)
assert abs(slope_open - pred_open) < 0.01   # blocking and interface terms
weak = 0.02
slope_weak = slope(lambda T: open_flux(T, E_SRC, E_SRC + weak), T0)
pred_weak = E_SRC + E_MIG - weak / np.expm1(weak / kT)
assert abs(slope_weak - pred_weak) < 0.01

# Closed source: mean densities against the full master equation
drain0 = Drain(T0, x0)
tau_half = drain0.half_tau()
p_start = np.prod(np.where(BITS == 1, x0, 1 - x0), axis=1)
p_half = expm(full_generator(T0, E_SRC, E_SNK, 0.0) * tau_half) @ p_start
assert np.allclose(p_half @ BITS, drain0.rho(tau_half), rtol=1e-6)

# Half-drain time against the diffusion series, on a fine chain
odd = np.arange(1, 400, 2)
u_half = brentq(lambda u: (8 / (odd * np.pi) ** 2
                           * np.exp(-(odd * np.pi) ** 2 * u / 4)).sum() - 0.5,
                0.01, 2.0)
fine = 201
u_chain = Drain(T0, x0, fine).half_tau() / fine ** 2
assert abs(u_chain / u_half - 1) < 0.015    # half a plane in 201

# Slopes of the drain: given stock, and stock loaded at each temperature
slope_frozen = slope(lambda T: half_flux(T, x0), T0)
slope_reload = slope(lambda T: half_flux(T, fraction(T, E_SRC)), T0)
assert abs(slope_frozen - E_MIG) < 0.01
assert abs(slope_reload - (E_SRC + E_MIG)) < 0.01

# Slope of the drain flux read at one fixed late time
decays = 2.0
t_late = decays * 4 * fine ** 2 / (np.pi ** 2 * hop_rate(T0))
slope_late = slope(lambda T: Drain(T, x0, fine).flux(t_late * hop_rate(T)), T0)
assert abs(slope_late - E_MIG * (1 - decays)) < 0.03 * E_MIG

# Slow source: supply equals the stock after PLANES / (filling rate)
slow_fill = 1e-4
speed = slow_fill / np.exp(EXCH_DROP / kT)
A, b = chain(T0, PLANES, E_SRC, E_SNK, speed)
big = np.zeros((PLANES + 2, PLANES + 2))
big[:PLANES, :PLANES], big[:PLANES, PLANES] = A, b
big[-1, 0] = -(b[0] + slow_fill)
big[-1, PLANES] = b[0]
start = np.concatenate([np.full(PLANES, x0), [1.0, 0.0]])
supplied = (expm(big * PLANES / slow_fill) @ start)[-1]
supply_ratio = supplied / (PLANES * x0)
assert abs(supply_ratio - 1) < 0.01
t_anneal = 10.0
block_barrier = kT * np.log(NU * t_anneal / PLANES)

# Oxygen chemical potential of the metal falling with temperature
s_mu = 4e-4
slope_buffer = slope(lambda T: open_flux(T, E_SRC - s_mu * (T - T0)), T0)
assert abs(slope_buffer - (E_SRC + E_MIG + s_mu * T0)) < 0.01

# Doubly charged vacancies: Fermi level above the (2+/0) level by 'gap'.
# Interface exchange is sped up along with the hops: its barrier is EXCH_DROP
# below E_MIG2. Left at E_MIG - EXCH_DROP, it would cap the gain near 100.
E_MIG2 = 0.7


def charged_ratio(gap):
    return open_flux(T0, E_SRC + 2 * gap, E_SNK + 2 * gap, E_MIG2) / J_full


gap_equal = brentq(lambda g: np.log(charged_ratio(g)), 0.1, 2.0)
assert abs(gap_equal - (E_MIG - E_MIG2) / 2) < 0.01

stock = PER_PLANE * PLANES * x0
print(f"HfO2 film: {PLANES} planes, spacing {SPACING} nm, L = {LENGTH:.2f} nm")
print(f"oxygen sites: HfO2 {O_HFO2:.0f}, SiO2 {O_SIO2:.0f} per nm^3 (rough)")
print(f"E_0 = {E_FORM0} eV, mu metal = {MU_METAL} eV, mu SiO2 = {MU_SIO2} eV")
print(f"E_f metal side = {E_SRC:.2f} eV, SiO2 side = {E_SNK:.2f} eV")
print(f"E_m = {E_MIG} eV, attempt rate = {NU:.1e} 1/s, Delta = {DRIVE:.2f} eV")
print(f"interface exchange barrier = {E_MIG - EXCH_DROP:.2f} eV")
print(f"kT at {T0:.0f} K = {kT:.5f} eV")
print("T (K), vacancy fraction, D (nm^2/s), J open, J frozen (1/nm^2/s):")
table = {}
for T in (1000.0, 1100.0, 1200.0):
    table[T] = (open_flux(T), half_flux(T, x0))
    print(f"  {T:.0f}  {fraction(T, E_SRC):.3e}  "
          f"{SPACING**2 * hop_rate(T):.3e}  "
          f"{table[T][0]:.3e}  {table[T][1]:.3e}")
print("  (frozen: stock loaded at 1100 K, read when half drained)")
gain = [table[1200.0][i] / table[1000.0][i] for i in (0, 1)]
print(f"flux gain 1000 to 1200 K: open {gain[0]:.1f}, frozen {gain[1]:.1f}")
print("All values below are at 1100 K")
print(f"vacancy concentration at metal (dilute) = {c0:.4f} 1/nm^3")
print(f"J open: master equation {J_full:.4f}, formula {J_formula:.4f} 1/nm^2/s")
print(f"slope, open source = {slope_open:.3f} eV (formula {pred_open:.3f})")
print(f"slope, open, Delta = {weak} eV: {slope_weak:.3f} eV "
      f"(formula {pred_weak:.3f})")
print(f"slope, frozen stock = {slope_frozen:.3f} eV")
print(f"slope, closed but reloaded at each T = {slope_reload:.3f} eV")
print(f"slope, frozen, fixed time of {decays:.0f} decay times = "
      f"{slope_late:.2f} eV")
print(f"time to remove 1 nm SiO2, open source = {O_SIO2 / J_full:.0f} s")
print(f"frozen stock = {stock:.3f} vacancies/nm^2")
print(f"SiO2 removed by the whole frozen stock = {stock / O_SIO2:.4f} nm")
print(f"half-drain time, nine planes = {tau_half / hop_rate(T0):.3f} s")
print(f"half-drain D t/L^2: series {u_half:.4f}, 201 planes {u_chain:.4f}")
print(f"slow source: supply/stock at predicted time = {supply_ratio:.4f}")
print(f"exchange barrier for gross supply = stock in {t_anneal:.0f} s: "
      f"{block_barrier:.2f} eV")
print("Neglected effects:")
print(f"  site blocking lowers vacancy fraction by {100 * x0:.2f} %")
print(f"  finite exchange and blocking lower J by "
      f"{100 * (1 - J_full / J_formula):.2f} %")
print(f"  mu of metal falling {1e3 * s_mu:.1f} meV/K: slope "
      f"{slope_buffer:.3f} eV")
print(f"  0.1 eV error in E_f + E_m changes J by factor {np.exp(0.1/kT):.2f}")
print(f"  charged (2+) vacancy barrier = {E_MIG2} eV (rough)")
for gap in (0.2, 1.2):
    print(f"  Fermi level {gap} eV above (2+/0): charged/neutral flux if exchange keeps pace = "
          f"{charged_ratio(gap):.1e}")
print(f"  charged and neutral flux equal at {gap_equal:.3f} eV above (2+/0)")
print("all tests passed")
```

It prints:

```
HfO2 film: 9 planes, spacing 0.25 nm, L = 2.00 nm
oxygen sites: HfO2 55, SiO2 44 per nm^3 (rough)
E_0 = 6.3 eV, mu metal = -5.7 eV, mu SiO2 = -4.7 eV
E_f metal side = 0.60 eV, SiO2 side = 1.60 eV
E_m = 2.4 eV, attempt rate = 1.0e+13 1/s, Delta = 1.00 eV
interface exchange barrier = 2.10 eV
kT at 1100 K = 0.09479 eV
T (K), vacancy fraction, D (nm^2/s), J open, J frozen (1/nm^2/s):
  1000  9.456e-04  5.017e-01  1.295e-02  3.076e-02
  1100  1.779e-03  6.310e+00  3.055e-01  3.857e-01
  1200  3.012e-03  5.204e+01  4.251e+00  3.170e+00
  (frozen: stock loaded at 1100 K, read when half drained)
flux gain 1000 to 1200 K: open 328.4, frozen 103.1
All values below are at 1100 K
vacancy concentration at metal (dilute) = 0.0980 1/nm^3
J open: master equation 0.3055, formula 0.3093 1/nm^2/s
slope, open source = 2.996 eV (formula 3.000)
slope, open, Delta = 0.02 eV: 2.910 eV (formula 2.915)
slope, frozen stock = 2.397 eV
slope, closed but reloaded at each T = 2.996 eV
slope, frozen, fixed time of 2 decay times = -2.42 eV
time to remove 1 nm SiO2, open source = 144 s
frozen stock = 0.220 vacancies/nm^2
SiO2 removed by the whole frozen stock = 0.0050 nm
half-drain time, nine planes = 0.126 s
half-drain D t/L^2: series 0.1967, 201 planes 0.1949
slow source: supply/stock at predicted time = 1.0005
exchange barrier for gross supply = stock in 10 s: 2.85 eV
Neglected effects:
  site blocking lowers vacancy fraction by 0.18 %
  finite exchange and blocking lower J by 1.22 %
  mu of metal falling 0.4 meV/K: slope 3.435 eV
  0.1 eV error in E_f + E_m changes J by factor 2.87
  charged (2+) vacancy barrier = 0.7 eV (rough)
  Fermi level 0.2 eV above (2+/0): charged/neutral flux if exchange keeps pace = 9.1e+05
  Fermi level 1.2 eV above (2+/0): charged/neutral flux if exchange keeps pace = 6.2e-04
  charged and neutral flux equal at 0.850 eV above (2+/0)
all tests passed
```
